# Why Caesium's Principal-Series Doublet Ratios Depart from Two: verification in Python

```python
# Result under test: f(3/2)/f(1/2) = 2 (w3/w1) (R3/R1)^2 for alkali ns -> n'p doublets.
# It departs strongly from 2 when spin-orbit mixing meets a nearly cancelled integral R.
# R1, R3: radial dipole integrals to p1/2, p3/2; w1, w3: transition energies.
# Model: ZORA, frozen self-consistent ionic core, local exchange scaled by x for the
# valence electron; x is fixed by a rough ionization energy. Hartree atomic units.
# The Cs values are those of this model, not of the real atom: its 6p splitting is about
# 40 per cent too large, and it omits core polarization, which moves the zeros of R1 and
# R3 by electronvolts and strongly changes the high-n ratios, their limit and the
# threshold spin polarization.
# kappa = -1 (s1/2), 1 (p1/2), -2 (p3/2), 2 (d3/2), -3 (d5/2).
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

c = 1.0 / fine_structure
eV = physical_constants["Hartree energy in eV"][0]

# ---------- B-spline basis on a graded radial grid ----------
box, inner, linear_scale, intervals, degree = 200.0, 3e-4, 12.0, 120, 7
dense = inner * np.expm1(np.linspace(0, np.log1p(box / inner), 20000))
stretch = np.log1p(dense / inner) + dense / linear_scale
breaks = np.interp(np.linspace(0, stretch[-1], intervals + 1), stretch, dense)
breaks[0], breaks[-1] = 0.0, box
knots = np.r_[[0.0] * degree, breaks, [box] * degree]
gx, gw = np.polynomial.legendre.leggauss(9)
half = np.diff(breaks) / 2
r = ((breaks[:-1] + half)[:, None] + half[:, None] * gx).ravel()
w = (half[:, None] * gw).ravel()
spline = BSpline(knots, np.eye(intervals + degree), degree)
B = spline(r)[:, 1:]                 # u(0) = 0
dB = spline.derivative()(r)[:, 1:]


def matrix(f, left=B, right=B):
    return left.T @ ((w * f)[:, None] * right)


one = np.ones_like(r)
S = matrix(one)
X = matrix(r)
T = matrix(one, dB, dB)
b = slice(0, -1)                     # bound functions also vanish at the box edge


def blocks(v):
    K = c**2 / (2 * c**2 - v)
    cross = matrix(K / r, dB, B)
    return matrix(v), matrix(K, dB, dB), cross + cross.T, matrix(K / r**2)


def hamiltonian(parts, kappa):
    pot, stiff, cross, cent = parts
    return pot + stiff + kappa * cross + kappa**2 * cent


def bound(H, count):
    return eigh(H[b, b], S[b, b], subset_by_index=[0, count - 1])


def positive_inside(C, Z):
    point = np.argmin(abs(r - 1 / Z))
    return C * np.sign(B[point, b] @ C)


# ---------- solver test: hydrogenic ZORA energy from the Dirac energy ----------
Zt = 55
parts = blocks(-Zt / r)
for kappa in (1, -2):
    k = abs(kappa)
    gamma = np.sqrt(k**2 - (Zt / c)**2)
    dirac = c**2 * ((1 + (Zt / c)**2 / (2 - k + gamma)**2)**-0.5 - 1)
    exact = 2 * c**2 * dirac / (2 * c**2 + dirac)
    assert abs(bound(hamiltonian(parts, kappa), 1)[0][0] / exact - 1) < 1e-5


def core_potential(Z, shells):
    """Self-consistent closed-shell ion: returns Hartree+nuclear and exchange parts."""
    v = -(1 + (Z - 1) / (1 + 0.6 * Z**(1 / 3) * r)**2) / r
    for _ in range(120):
        parts = blocks(v)
        D = np.zeros_like(r)
        for l, count in enumerate(shells):
            for kappa in ([-1] if l == 0 else [l, -l - 1]):
                C = bound(hamiltonian(parts, kappa), count)[1]
                D += 2 * abs(kappa) * ((B[:, b] @ C)**2).sum(axis=1)
        rhs = B[:, b].T @ (w * D / r) - (Z - 1) * T[b, -1]
        y = (Z - 1) * B[:, -1] + B[:, b] @ np.linalg.solve(T[b, b], rhs)
        v_el = (y - Z) / r
        v_x = -(3 * D / (4 * np.pi * r**2) / np.pi)**(1 / 3)
        change = np.max(abs(r * (v_el + v_x - v)))
        if change < 1e-6:
            break
        v = v + 0.4 * (v_el + v_x - v)
    assert change < 1e-6
    assert abs(w @ D - (Z - 1)) < 1e-6
    return v_el, v_x


def valence(Z, shells, ionization):
    v_el, v_x = core_potential(Z, shells)
    ns = shells[0]

    def miss(x):
        H = hamiltonian(blocks(v_el + x * v_x), -1)
        return bound(H, ns + 1)[0][ns] + ionization / eV

    x = brentq(miss, 0.0, 3.0, xtol=1e-9)
    parts = blocks(v_el + x * v_x)
    Es, Cs = bound(hamiltonian(parts, -1), ns + 1)
    s = positive_inside(Cs, Z)[:, ns]
    levels = {}
    for kappa in (1, -2):
        E, C = bound(hamiltonian(parts, kappa), shells[1] + 6)
        C = positive_inside(C, Z)
        levels[kappa] = (E, C, C.T @ X[b, b] @ s)
    i = np.arange(shells[1], shells[1] + 6)
    E1, E3 = levels[1][0][i], levels[-2][0][i]
    R1, R3 = levels[1][2][i], levels[-2][2][i]
    ratio = 2 * (E3 - Es[ns]) / (E1 - Es[ns]) * (R3 / R1)**2
    return dict(x=x, parts=parts, s=s, Es=Es[ns], E1=E1, E3=E3, R1=R1, R3=R3,
                ratio=ratio, levels=levels, n=i + 2)


# Rough measured ionization energies (eV), used as input.
atoms = {"Na": (11, (2, 1), 5.1), "K": (19, (3, 2), 4.3),
         "Rb": (37, (4, 3, 1), 4.2), "Cs": (55, (5, 4, 2), 3.9)}
data = {name: valence(*spec) for name, spec in atoms.items()}
print("f(3/2)/f(1/2), first four doublets (no unit)")
for name, d in data.items():
    print(f"{name}: input I={atoms[name][2]:.1f} eV, x={d['x']:.4f}, ratios "
          + " ".join(f"{q:.3f}" for q in d["ratio"][:4]))
second = [data[name]["ratio"][1] for name in atoms]
assert np.all(np.diff(second) > 0)

# ---------- caesium series ----------
d, Z = data["Cs"], 55
s, parts = d["s"], d["parts"]
us = B[:, b] @ s
print(f"Cs 6p splitting: {(d['E3'][0] - d['E1'][0]) * eV:.4f} eV")
print("Cs: R1, R3 in bohr; cancel = |R|/integral of |integrand|")
cancel = []
for j, n in enumerate(d["n"]):
    row = []
    for kappa in (1, -2):
        u = B[:, b] @ d["levels"][kappa][1][:, n - 2]
        row.append(abs(w @ (u * r * us)) / (w @ abs(u * r * us)))
    cancel.append(row)
    print(f"{n}p: R1={d['R1'][j]:.4f} R3={d['R3'][j]:.4f} "
          f"cancel1={row[0]:.4f} cancel3={row[1]:.4f} ratio={d['ratio'][j]:.3f}")
assert abs(d["ratio"][0] - 2) < 0.3
assert np.all(np.diff(d["ratio"]) > 0)
assert cancel[1][0] < 0.5 * cancel[0][0] and cancel[1][1] < 0.5 * cancel[0][1]

# ---------- first-order spin-orbit mixing in Cs 7p ----------
pot, stiff, cross, cent = parts
H0, W = pot + stiff - cross + 3 * cent, cent - cross
E0, C0 = eigh(H0[b, b], S[b, b])
C0 = positive_inside(C0, Z)
R0 = C0.T @ X[b, b] @ s
i7 = 5
W7 = C0[:, i7] @ W[b, b] @ C0
others = np.arange(len(E0)) != i7
terms = np.zeros_like(E0)
terms[others] = W7[others] * R0[others] / (E0[i7] - E0[others])
delta = terms.sum()


def integral_7p(strength):
    C = positive_inside(bound(H0 + strength * W, i7 + 1)[1], Z)
    return C[:, i7] @ X[b, b] @ s


step = 1e-3
slope = (integral_7p(step) - integral_7p(-step)) / (2 * step)
assert abs(slope / delta - 1) < 1e-3
assert abs(terms[4]) > abs(delta - terms[4])
w_ratio = (d["E3"][1] - d["Es"]) / (d["E1"][1] - d["Es"])
first_order = 2 * w_ratio * ((R0[i7] + delta) / (R0[i7] - 2 * delta))**2
print(f"Cs 7p scalar R: {R0[i7]:.4f} bohr; scalar 6p R: {R0[4]:.4f} bohr")
print(f"7p-6p coupling W: {W7[4] * eV:.5f} eV; gap {(E0[5] - E0[4]) * eV:.4f} eV")
print(f"7p mixing delta: sum {delta:.5f}, finite difference {slope:.5f} bohr")
print(f"delta parts: 6p {terms[4]:.5f}, core {terms[:4].sum():.5f}, "
      f"higher {terms[6:].sum():.5f} bohr")
print(f"7p R3-R1: full {d['R3'][1] - d['R1'][1]:.4f}, 3*delta {3 * delta:.4f} bohr")
print(f"7p frequency factor {w_ratio:.5f}; first-order ratio {first_order:.3f}")

# ---------- energy-normalized continuum ----------
full = {kappa: hamiltonian(parts, kappa) for kappa in (1, -2)}
K_edge = c**2 / (2 * c**2 + 1 / box)
source = np.zeros(S.shape[0])
source[-1] = 1.0
near = np.argmin(abs(r - 1 / Z))


def continuum(kappa, E):
    """Dipole integral and outer phase; amplitude from the slowly varying wave number."""
    C = np.linalg.solve(full[kappa] - E * S, source)
    C = C * np.sign(B[near] @ C)
    flux = np.sign(B[near] @ np.linalg.solve(full[kappa] - E * S, source))
    u, du = C[-1], flux / K_edge - kappa * C[-1] / box
    p = np.sqrt(2 * (E + 1 / box) - 2 / box**2)
    dp = (-1 / box**2 + 2 / box**3) / p
    sine, cosine = np.sqrt(p) * u, (du + dp * u / (2 * p)) / np.sqrt(p)
    amplitude = np.sqrt(np.pi / 2) * np.hypot(sine, cosine)
    return (C @ X[:, b] @ s) / amplitude, np.arctan2(sine, cosine)


(T1, phase1), (T3, phase3) = continuum(1, 0.0), continuum(-2, 0.0)
# Cubic extrapolation of four levels leaves an error of the order of a per cent.
for E, R, threshold in ((d["E1"], d["R1"], T1), (d["E3"], d["R3"], T3)):
    nu = (-2 * E)**-0.5
    fit = np.polyfit(E[2:], (nu**1.5 * R)[2:], 3)
    print(f"threshold R: continuum {threshold:.4f}, from bound levels {fit[-1]:.4f} "
          "bohr/sqrt(hartree)")
    assert abs(fit[-1] - threshold) < 0.03 * abs(T3)
mu1, mu3 = (d["n"][-1] - (-2 * E[-1])**-0.5 for E in (d["E1"], d["E3"]))
phase = np.angle(np.exp(1j * (phase3 - phase1)))
assert abs(phase / (np.pi * (mu3 - mu1)) - 1) < 0.05
print(f"11p quantum defects: p1/2 {mu1:.4f}, p3/2 {mu3:.4f}")
print(f"threshold phase difference: {phase:.4f} rad; "
      f"pi*(mu3-mu1) {np.pi * (mu3 - mu1):.4f} rad")
print(f"threshold partial cross-section ratio: {2 * (T3 / T1)**2:.3f}")

# ---------- spin polarization from explicit p-wave spinors ----------
Lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
Lz = np.diag([1.0, 0.0, -1.0])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
sz = np.diag([1.0, -1.0])
sigmaL = np.kron(Lz, sz) + np.kron(Lp, sp.T) + np.kron(Lp.T, sp)
P3, P1 = (2 * np.eye(6) + sigmaL) / 3, (np.eye(6) - sigmaL) / 3
starts = np.eye(6)[:, :2]            # m = 1 with spin up, spin down
weight = np.sum((P3 @ starts)**2) / np.sum((P1 @ starts)**2)
assert abs(weight - 2) < 1e-12
print(f"angular weight ratio: {weight:.6f}")


def spinor_polarization(R1, R3, difference):
    out = (R3 * np.exp(1j * difference) * P3 + R1 * P1) @ starts
    return np.sum(abs(out[0::2])**2 - abs(out[1::2])**2) / np.sum(abs(out)**2)


def formula_polarization(R1, R3, difference):
    top = 5 * R3**2 - R1**2 - 4 * R1 * R3 * np.cos(difference)
    return top / (6 * R3**2 + 3 * R1**2)


for trial in np.random.default_rng(3).normal(size=(20, 3)):
    assert abs(spinor_polarization(*trial) - formula_polarization(*trial)) < 1e-12


def polarization(E):
    (R1, f1), (R3, f3) = continuum(1, E), continuum(-2, E)
    return spinor_polarization(R1, R3, f3 - f1)


grid = np.linspace(0, 0.3, 61)
zeros = []
for kappa in (1, -2):
    values = np.array([continuum(kappa, E)[0] for E in grid])
    k = np.where(values[:-1] * values[1:] < 0)[0][0]
    zeros.append(brentq(lambda E: continuum(kappa, E)[0], grid[k], grid[k + 1]))
z1, z3 = zeros
assert 0 < z1 < z3
assert abs(polarization(z1) - 5 / 6) < 1e-5
assert abs(polarization(z3) + 1 / 3) < 1e-5
peak = minimize_scalar(lambda E: -polarization(E), bounds=(z1, z3), method="bounded",
                       options={"xatol": 1e-8})
Rp1, Rp3 = continuum(1, peak.x)[0], continuum(-2, peak.x)[0]
assert -peak.fun > 0.95
print("Cs photoelectron energies above threshold and spin polarization")
print(f"threshold: 0 eV, P={polarization(0.0):.4f}")
print(f"R1 zero: {z1 * eV:.4f} eV, P={polarization(z1):.4f}")
print(f"P maximum: {peak.x * eV:.4f} eV, P={-peak.fun:.4f}, R3/R1={Rp3 / Rp1:.3f}")
print(f"R3 zero: {z3 * eV:.4f} eV, P={polarization(z3):.4f}")
print(f"separation of zeros: {(z3 - z1) * eV:.4f} eV")
print("verified")
```

Output:

```
f(3/2)/f(1/2), first four doublets (no unit)
Na: input I=5.1 eV, x=0.4391, ratios 2.002 2.048 2.069 2.082
K: input I=4.3 eV, x=0.5175, ratios 2.009 2.179 2.265 2.320
Rb: input I=4.2 eV, x=0.5747, ratios 2.031 2.639 2.906 3.059
Cs: input I=3.9 eV, x=0.6002, ratios 2.078 3.918 4.927 5.572
Cs 6p splitting: 0.0984 eV
Cs: R1, R3 in bohr; cancel = |R|/integral of |integrand|
6p: R1=-5.9456 R3=-5.8591 cancel1=0.9983 cancel3=0.9964 ratio=2.078
7p: R1=-0.5219 R3=-0.7264 cancel1=0.1876 cancel3=0.2669 ratio=3.918
8p: R1=-0.2069 R3=-0.3241 cancel1=0.1188 cancel3=0.1886 ratio=4.927
9p: R1=-0.1186 R3=-0.1977 cancel1=0.0954 cancel3=0.1607 ratio=5.572
10p: R1=-0.0800 R3=-0.1385 cancel1=0.0843 cancel3=0.1471 ratio=6.002
11p: R1=-0.0591 R3=-0.1048 cancel1=0.0781 cancel3=0.1394 ratio=6.299
Cs 7p scalar R: -0.6663 bohr; scalar 6p R: -5.8891 bohr
7p-6p coupling W: 0.01692 eV; gap 1.2610 eV
7p mixing delta: sum -0.06349, finite difference -0.06349 bohr
delta parts: 6p -0.07904, core 0.00728, higher 0.00828 bohr
7p R3-R1: full -0.2046, 3*delta -0.1905 bohr
7p frequency factor 1.01084; first-order ratio 3.702
threshold R: continuum -0.9285, from bound levels -0.9249 bohr/sqrt(hartree)
threshold R: continuum -1.7861, from bound levels -1.7822 bohr/sqrt(hartree)
11p quantum defects: p1/2 3.5783, p3/2 3.5364
threshold phase difference: -0.1315 rad; pi*(mu3-mu1) -0.1318 rad
threshold partial cross-section ratio: 7.401
angular weight ratio: 2.000000
Cs photoelectron energies above threshold and spin polarization
threshold: 0 eV, P=0.3918
R1 zero: 2.3452 eV, P=0.8333
P maximum: 3.5413 eV, P=0.9975, R3/R1=-2.013
R3 zero: 7.2280 eV, P=-0.3333
separation of zeros: 4.8829 eV
verified
```
